# Optimum retardance and azimuths for a four-position Stokes polarimeter: a numerical check

```python
"""
Four-position rotating-retarder Stokes polarimeter: optimum design.

Result under test: readings I_k = (1/2) a_k . S with a_k = (1, s_k), the rows
of W.  The 2-norm condition number kappa(W) is at least sqrt(3), reached for
cos(delta) = -2/3 and azimuths +-theta1, +-theta2 with
cos(2 theta1) = (1+sqrt3)/sqrt10, cos(2 theta2) = (1-sqrt3)/sqrt10,
or the same set turned by 90 degrees.

Symbols: delta retardance, theta fast-axis azimuth, S Stokes vector,
F = trace((W^T W)^-1) smooth merit function with minimum 5/2.
Conventions: exp(+i omega t), slow axis factor exp(-i delta),
S2 + i S3 = 2 Ex Ey*, refractive index n - i k, rho = rp/rs = tan(psi) e^{i Delta}.
"""
import numpy as np
from scipy.optimize import minimize
from scipy.constants import e as electron_charge

rng = np.random.default_rng(7)
deg = np.pi / 180


def design_matrix(theta, delta):
    """Rows (1, x, y, z) from the derived formula; angles in radians."""
    s, c = np.sin(2 * theta), np.cos(2 * theta)
    cd, sd = np.cos(delta), np.sin(delta)
    return np.stack([np.ones_like(s), c**2 + cd * s**2,
                     (1 - cd) * s * c, sd * s], axis=-1)


def jones_row(theta, t_fast, t_slow):
    """Row of W from the definition: intensities of six known input states."""
    c, s = np.cos(theta), np.sin(theta)
    turn = np.array([[c, s], [-s, c]])
    system = turn.T @ np.diag([t_fast, t_slow]) @ turn
    h = 1 / np.sqrt(2)
    states = [(1, 0), (0, 1), (h, h), (h, -h), (h, -1j * h), (h, 1j * h)]
    i = [abs((system @ np.array(v))[0])**2 for v in states]
    return np.array([i[0] + i[1], i[0] - i[1], i[2] - i[3], i[4] - i[5]])


def merit_and_gradient(p):
    """F and its gradient; p = (delta, theta_1..theta_4) in radians."""
    delta, theta = p[0], p[1:]
    W = design_matrix(theta, delta)
    A = np.linalg.inv(W)
    F = np.sum(A**2)
    G = -2 * (A @ A.T @ A).T
    s, c = np.sin(2 * theta), np.cos(2 * theta)
    cd, sd = np.cos(delta), np.sin(delta)
    zero = np.zeros(4)
    dW_theta = np.stack([zero, -4 * (1 - cd) * s * c,
                         2 * (1 - cd) * (c**2 - s**2), 2 * sd * c], axis=-1)
    dW_delta = np.stack([zero, -sd * s**2, sd * s * c, cd * s], axis=-1)
    return F, np.concatenate([[np.sum(G * dW_delta)],
                              np.sum(G * dW_theta, axis=1)])


SCALE = 10.0  # search variable = SCALE * angle, keeps first steps short


def optimise(start, fixed_delta=None, trace=None):
    def objective(u):
        angles = u / SCALE
        if fixed_delta is not None:
            angles = np.concatenate([[fixed_delta], angles])
        F, g = merit_and_gradient(angles)
        if fixed_delta is not None:
            g = g[1:]
        return np.log(F), g / F / SCALE

    def record(u):
        if trace is not None:
            trace.append(u / SCALE)
    res = minimize(objective, np.array(start) * SCALE, jac=True,
                   method="BFGS", callback=record,
                   options={"gtol": 1e-8, "maxiter": 400})
    return res.x / SCALE, np.exp(res.fun)


def fold(p):
    """Reduce to 0 < delta < 180 deg and azimuths in [-90, 90), in degrees."""
    d, t = (p[0] / deg) % 360, p[1:] / deg
    if d > 180:
        d, t = 360 - d, t + 90
    return d, np.sort((t + 90) % 180 - 90)


# ---- rows of W from Jones calculus, and the surface the points lie on
for _ in range(30):
    th, de = rng.uniform(0, np.pi), rng.uniform(0, 2 * np.pi)
    r = jones_row(th, 1, np.exp(-1j * de))
    assert np.allclose(r, design_matrix(np.array(th), de), atol=1e-12)
    assert abs(r[1:] @ r[1:] - 1) < 1e-12
    assert abs(r[3]**2 - (1 + np.cos(de)) * (1 - r[1])) < 1e-12

# ---- gradient against central differences
p0 = np.array([1.9, -0.8, -0.3, 0.35, 1.0])
g0 = merit_and_gradient(p0)[1]
for j in range(5):
    step = np.zeros(5)
    step[j] = 1e-5
    fd = (merit_and_gradient(p0 + step)[0] - merit_and_gradient(p0 - step)[0]) / 2e-5
    assert abs(fd - g0[j]) < 1e-5 * (1 + np.max(abs(g0)))

# ---- lower bounds on random designs
n_random = 20000
W_random = design_matrix(rng.uniform(0, np.pi, (n_random, 4)),
                         rng.uniform(0.1, 3.0, (n_random, 1)))
sv = np.linalg.svd(W_random, compute_uv=False)
sv = sv[sv[:, -1] > 1e-9]
kappa_random = sv[:, 0] / sv[:, -1]
assert kappa_random.min() >= np.sqrt(3) - 1e-10
assert np.sum(1 / sv**2, axis=1).min() >= 2.5 - 1e-10

# ---- closed-form optimum
delta_opt = np.arccos(-2 / 3)
theta1 = 0.5 * np.arccos((1 + np.sqrt(3)) / np.sqrt(10))
theta2 = 0.5 * np.arccos((1 - np.sqrt(3)) / np.sqrt(10))
theta_opt = np.array([-theta2, -theta1, theta1, theta2])
W = design_matrix(theta_opt, delta_opt)
kappa_opt = np.linalg.cond(W)
assert abs(kappa_opt - np.sqrt(3)) < 1e-10
gram = W[:, 1:] @ W[:, 1:].T
assert np.allclose(gram, np.eye(4) * 4 / 3 - 1 / 3, atol=1e-12)

# ---- multistart search, without use of the closed form
set_a = np.sort(theta_opt / deg)
set_b = np.sort((theta_opt / deg + 180) % 180 - 90)
n_starts, ends, count_a, count_b = 60, [], 0, 0
for _ in range(n_starts):
    start = np.concatenate([[rng.uniform(0.5, 2.7)], rng.uniform(0, np.pi, 4)])
    p, F = optimise(start)
    ends.append(F)
    if F - 2.5 < 1e-8:
        d, t = fold(p)
        assert abs(d - delta_opt / deg) < 2e-2
        is_a = np.max(abs(t - set_a)) < 2e-2
        is_b = np.max(abs(t - set_b)) < 2e-2
        assert is_a or is_b
        count_a += is_a
        count_b += is_b
assert min(ends) > 2.5 - 1e-9 and count_a > 0 and count_b > 0

# ---- one traced run from a quarter-wave start
start_deg = np.array([90.0, -60, -20, 20, 60])
path = [start_deg * deg]
p_end, F_end = optimise(start_deg * deg, trace=path)
assert abs(F_end - 2.5) < 1e-8
d_end, t_end = fold(p_end)

# ---- quartic for w = exp(2 i theta): admissible and rejected branches
t_sum = np.sqrt(8 / 5)
roots = np.roots([1, -t_sum, 6 / 5, -t_sum, 1])
assert np.allclose(abs(roots), 1, atol=1e-10)
if np.max(abs(t_end - set_a)) < 2e-2:
    searched = t_end
else:
    searched = np.sort((t_end + 180) % 180 - 90)
assert np.allclose(np.sort(np.angle(roots) / 2 / deg), searched, atol=2e-2)
power = [np.sum(np.exp(2j * m * searched * deg)) for m in (1, 2, 3, 4)]
assert np.allclose(power, [t_sum, -4 / 5, t_sum, 4 / 25], atol=5e-3)
rejected_modulus = abs(np.roots([1, 0, 2 / 5, 0, 1 / 25]))
assert np.all(rejected_modulus < 0.9)

# ---- curvature of F and cusp of kappa at the optimum
p_opt = np.concatenate([[delta_opt], theta_opt])
hess = np.array([(merit_and_gradient(p_opt + 1e-5 * v)[1]
                  - merit_and_gradient(p_opt - 1e-5 * v)[1]) / 2e-5
                 for v in np.eye(5)])
curv = np.linalg.eigvalsh((hess + hess.T) / 2)
assert curv[0] > 1e-3


def excess(eps_deg):
    Wp = design_matrix(theta_opt, delta_opt + eps_deg * deg)
    return (np.linalg.cond(Wp) - np.sqrt(3),
            np.sum(np.linalg.inv(Wp)**2) - 2.5)


for sign in (1, -1):
    k1, f1 = excess(0.2 * sign)
    k2, f2 = excess(0.1 * sign)
    assert k1 > 0 and abs(k1 / k2 - 2) < 0.05 and abs(f1 / f2 - 4) < 0.1

# ---- best azimuths found at other fixed retardances
scan = {}
for d in (90, 110, 120, 145):
    runs = [optimise(rng.uniform(0, np.pi, 4), fixed_delta=d * deg)
            for _ in range(12)]
    best = min(runs, key=lambda run: run[1])
    scan[d] = (best[1], np.linalg.cond(design_matrix(best[0], d * deg)), best[0])
    assert best[1] > 2.5 + 1e-5


# ---- worked example: germanium surface, 633 nm
def reflection_ratio(n_sub, inc, n_film=1.6, thickness=0.0, lam=633.0):
    """rho = rp/rs of a substrate with one film; thickness and lam in nm."""
    N = np.array([1.0, n_film, n_sub], dtype=complex)
    q = np.sqrt(N**2 - np.sin(inc)**2)
    phase = np.exp(-4j * np.pi * thickness * q[1] / lam)

    def total(r01, r12):
        return (r01 + r12 * phase) / (1 + r01 * r12 * phase)
    rs = [(q[i] - q[i + 1]) / (q[i] + q[i + 1]) for i in (0, 1)]
    rp = [(N[i + 1]**2 * q[i] - N[i]**2 * q[i + 1])
          / (N[i + 1]**2 * q[i] + N[i]**2 * q[i + 1]) for i in (0, 1)]
    return total(*rp), total(*rs)


def stokes(ex, ey):
    cross = 2 * ex * np.conj(ey)
    return np.array([abs(ex)**2 + abs(ey)**2, abs(ex)**2 - abs(ey)**2,
                     cross.real, cross.imag])


def psi_delta(S):
    """Ellipsometric angles in degrees from the Stokes vector."""
    S = np.asarray(S)
    return np.array([0.5 * np.arctan2(np.hypot(S[..., 2], S[..., 3]), -S[..., 1]),
                     np.arctan2(S[..., 3], S[..., 2])]) / deg


def angle_change(new, old):
    d = new - old
    return np.array([d[0], (d[1] + 180) % 360 - 180])


n_ge, inc = 5.5 - 0.7j, 70 * deg
signal_in, noise = 10.0, 1e-3
rp, rs = reflection_ratio(n_ge, inc)
rp_same, rs_same = reflection_ratio(n_ge, inc, n_film=n_ge, thickness=5)
assert abs(rp - rp_same) + abs(rs - rs_same) < 1e-12
S_true = signal_in / 2 * stokes(rp, rs)
readings = np.array([0.5 * jones_row(t, 1, np.exp(-1j * delta_opt)) @ S_true
                     for t in theta_opt])
S_rec = np.concatenate([[0.5 * readings.sum()], 1.5 * readings @ W[:, 1:]])
assert np.allclose(S_rec, S_true, atol=1e-10)
angles = psi_delta(S_rec)
rho = rp / rs
assert abs(np.tan(angles[0] * deg) * np.exp(1j * angles[1] * deg) - rho) < 1e-10

# noise: formula against Monte Carlo with a general linear solver
P = S_true[0]
sig_psi = np.sqrt(3) * noise / (2 * P) / deg
sig_delta = np.sqrt(3) * noise / (P * np.sin(2 * angles[0] * deg)) / deg
noisy = readings + noise * rng.standard_normal((200000, 4))
S_mc = 2 * np.linalg.solve(W, noisy.T).T
cov = np.cov(S_mc.T) / noise**2
assert np.allclose(cov, np.diag([1, 3, 3, 3]), atol=0.06)
mc = angle_change(psi_delta(S_mc), angles[:, None])
mc_std = mc.std(axis=1)
assert abs(mc_std[0] / sig_psi - 1) < 0.02
assert abs(mc_std[1] / sig_delta - 1) < 0.02
W_quarter = design_matrix(scan[90][2], 90 * deg)
quarter_noise = 2 * np.sqrt(np.diag(np.linalg.inv(W_quarter.T @ W_quarter)))


# neglected effects: perturbed instrument, nominal inversion
def instrument_error(W_actual):
    S = np.linalg.solve(W, W_actual @ S_true)
    return angle_change(psi_delta(S), angles)


drift_per_kelvin, warm_up = 1e-4, 10.0
err_temp = instrument_error(design_matrix(
    theta_opt, delta_opt * (1 - drift_per_kelvin * warm_up)))
err_azimuth = instrument_error(design_matrix(theta_opt + 0.1 * deg, delta_opt))
R_coat, err_etalon = 0.0025, np.zeros(2)
for beta in np.linspace(0, np.pi, 60, endpoint=False):
    t_f, t_s = [np.exp(-1j * b) / (1 - R_coat * np.exp(-2j * b))
                for b in (beta, beta + delta_opt)]
    W_et = np.array([jones_row(t, t_f, t_s) for t in theta_opt])
    err_etalon = np.maximum(err_etalon, abs(instrument_error(W_et)))
err_oxide = angle_change(psi_delta(stokes(
    *reflection_ratio(n_ge, inc, 1.6, 2.0))), angles)
err_inc = angle_change(psi_delta(stokes(
    *reflection_ratio(n_ge, inc + 0.05 * deg))), angles)
gain_ohm, bandwidth = 1e6, 100.0
shot = gain_ohm * np.sqrt(2 * electron_charge * readings.max() / gain_ohm * bandwidth)
assert shot < 0.1 * noise


# ---- report
def fmt(v, digits=3):
    return " ".join(f"{x:.{digits}f}" for x in v)


print(f"Optimum retardance (deg): {delta_opt/deg:.4f}")
print(f"Optimum azimuths theta1, theta2 (deg): {theta1/deg:.4f} {theta2/deg:.4f}")
print(f"Turned set of azimuths (deg): {fmt(set_b)}")
print(f"kappa at optimum: {kappa_opt:.6f}; F: {np.sum(np.linalg.inv(W)**2):.6f}")
print(f"Smallest kappa in {len(kappa_random)} random designs: {kappa_random.min():.4f}")
for t, r in zip(theta_opt / deg, W):
    print(f"Point s at azimuth {t:.3f} deg: {fmt(r[1:], 5)}")
print(f"Starts: {n_starts}; ended in first set: {count_a}; in turned set: {count_b}")
print(f"Largest F at end of a start: {max(ends):.5f}")
print(f"Traced run, start delta and azimuths (deg): {fmt(start_deg, 0)}")
for k in sorted({0, 2, 5, 10, len(path) - 1}):
    if k < len(path):
        q = path[k]
        kap = np.linalg.cond(design_matrix(q[1:], q[0]))
        print(f" iteration {k}: delta {q[0]/deg:.3f} deg, "
              f"F {merit_and_gradient(q)[0]:.6f}, kappa {kap:.5f}")
print(f"Traced run, final azimuths (deg): {fmt(t_end)}")
print(f"Modulus of rejected quartic roots: {rejected_modulus.mean():.4f}")
print(f"Hessian eigenvalues of F (1/rad^2): {fmt(curv)}")
print(f"Excess kappa, F for +0.1 deg retardance: {excess(.1)[0]:.3e} {excess(.1)[1]:.3e}")
print(f"Excess kappa, F for +0.2 deg retardance: {excess(.2)[0]:.3e} {excess(.2)[1]:.3e}")
for d, v in scan.items():
    print(f"Lowest F found at delta {d} deg: {v[0]:.4f}, its kappa {v[1]:.4f}")
print(f"Azimuths of that 90 deg design (deg): {fmt(fold(np.r_[90*deg, scan[90][2]])[1])}")
W_round = design_matrix(np.array([-52, -15, 15, 52]) * deg, 132 * deg)
print(f"kappa of rounded design 132, +-15, +-52 deg: {np.linalg.cond(W_round):.4f}")
for lam in (550, 750):
    d = delta_opt * 633 / lam
    print(f"Plate used at {lam} nm: delta {d/deg:.2f} deg, "
          f"kappa {np.linalg.cond(design_matrix(theta_opt, d)):.4f}")
print(f"Germanium index n, k (rough): {n_ge.real} {-n_ge.imag}; incidence {inc/deg:.0f} deg")
print(f"Incident signal {signal_in:.0f} V; reading noise {noise*1e3:.0f} mV")
print(f"Readings in order of azimuth (V): {fmt(readings, 5)}")
print(f"Recovered Stokes vector (V): {fmt(S_rec, 5)}")
print(f"psi, Delta (deg): {fmt(angles, 4)}")
print(f"Noise of psi, Delta, formula (deg): {sig_psi:.5f} {sig_delta:.5f}")
print(f"Noise of psi, Delta, Monte Carlo (deg): {mc_std[0]:.5f} {mc_std[1]:.5f}")
print(f"Stokes noise / reading noise, optimum: {fmt(2*np.sqrt(np.diag(np.linalg.inv(W.T@W))))}")
print(f"Stokes noise / reading noise, 90 deg design: {fmt(quarter_noise)}")
print("Neglected effects, change of psi and Delta (deg):")
print(f" 2 nm oxide of index 1.6: {fmt(err_oxide, 4)}")
print(f" incidence angle +0.05 deg: {fmt(err_inc, 4)}")
print(f" retarder {warm_up:.0f} K warmer, -1e-4 per K: {fmt(err_temp, 4)}")
print(f" all azimuths +0.1 deg: {fmt(err_azimuth, 4)}")
print(f" retarder interference, R = 0.25 %, largest: {fmt(err_etalon, 4)}")
print(f"Shot noise, 1 Mohm and 100 Hz (mV): {shot*1e3:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Optimum retardance (deg): 131.8103
Optimum azimuths theta1, theta2 (deg): 15.1185 51.6925
Turned set of azimuths (deg): -74.882 -38.307 38.307 74.882
kappa at optimum: 1.732051; F: 2.500000
Smallest kappa in 20000 random designs: 1.8673
Point s at azimuth -51.693 deg: -0.57735 0.37534 -0.72511
Point s at azimuth -15.118 deg: 0.57735 -0.72511 -0.37534
Point s at azimuth 15.118 deg: 0.57735 0.72511 0.37534
Point s at azimuth 51.693 deg: -0.57735 -0.37534 0.72511
Starts: 60; ended in first set: 28; in turned set: 32
Largest F at end of a start: 2.50000
Traced run, start delta and azimuths (deg): 90 -60 -20 20 60
 iteration 0: delta 90.000 deg, F 12.211270, kappa 7.00296
 iteration 2: delta 93.560 deg, F 4.824047, kappa 3.49607
 iteration 5: delta 104.919 deg, F 3.657867, kappa 2.87797
 iteration 10: delta 130.045 deg, F 2.550031, kappa 1.84258
 iteration 18: delta 131.810 deg, F 2.500000, kappa 1.73205
Traced run, final azimuths (deg): -51.693 -15.118 15.118 51.693
Modulus of rejected quartic roots: 0.4472
Hessian eigenvalues of F (1/rad^2): 1.603 8.311 23.397 28.508 45.580
Excess kappa, F for +0.1 deg retardance: 2.712e-03 1.281e-05
Excess kappa, F for +0.2 deg retardance: 5.438e-03 5.129e-05
Lowest F found at delta 90 deg: 5.1506, its kappa 3.3435
Lowest F found at delta 110 deg: 3.0769, its kappa 2.2406
Lowest F found at delta 120 deg: 2.6658, its kappa 1.9439
Lowest F found at delta 145 deg: 2.7768, its kappa 2.2569
Azimuths of that 90 deg design (deg): -51.845 -14.405 14.405 51.845
kappa of rounded design 132, +-15, +-52 deg: 1.7537
Plate used at 550 nm: delta 151.70 deg, kappa 2.7612
Plate used at 750 nm: delta 111.25 deg, kappa 2.2087
Germanium index n, k (rough): 5.5 0.7; incidence 70 deg
Incident signal 10 V; reading noise 1 mV
Readings in order of azimuth (V): 2.49789 2.16654 0.29800 3.87264
Recovered Stokes vector (V): 4.41754 -3.38268 -2.80636 0.44325
psi, Delta (deg): 20.0136 171.0246
Noise of psi, Delta, formula (deg): 0.01123 0.03493
Noise of psi, Delta, Monte Carlo (deg): 0.01127 0.03489
Stokes noise / reading noise, optimum: 1.000 1.732 1.732 1.732
Stokes noise / reading noise, 90 deg design: 1.530 2.810 2.943 1.305
Neglected effects, change of psi and Delta (deg):
 2 nm oxide of index 1.6: 0.1192 -4.4102
 incidence angle +0.05 deg: -0.0660 -0.0426
 retarder 10 K warmer, -1e-4 per K: 0.0011 -0.0273
 all azimuths +0.1 deg: -0.1930 -0.0751
 retarder interference, R = 0.25 %, largest: 0.0048 0.2828
Shot noise, 1 Mohm and 100 Hz (mV): 0.0111
ALL CHECKS PASSED
```
